## Channel mobility and body factor of a Ge pMOSFET from split C–V data

A long-channel germanium pMOSFET is measured at 300 K with a drain bias of 10 mV. The task is to infer the hole mobility $\mu$, the body factor $n$ and the depletion width $w$ from capacitance and current readings, and to find how errors in the readings reach these three parameters.

### Conventions and data

All voltages are counted so that they are positive in normal operation. $V_g$ is the source potential minus the gate potential, and $V_d$ is the source potential minus the drain potential. The body is tied to the source. $Q$ is the magnitude of the hole charge per area, and $C_{gc}=\partial Q/\partial V_g$ is the gate-to-channel capacitance per area, taken at $V_d=0$.

The following readings are made up for this exercise and rounded as data are. The channel has width $W=$ 100 µm and length $L=$ 10 µm. The gate oxide has capacitance per area $C_{ox}=$ 1.50 µF/cm².

| $j$ | $V_g$ (V) | $C_j$ (µF/cm²) |
|---|---|---|
| 1 | 0.10 | 0.019 |
| 2 | 0.15 | 0.083 |
| 3 | 0.20 | 0.281 |
| 4 | 0.25 | 0.610 |
| 5 | 0.30 | 0.893 |
| 6 | 0.35 | 1.070 |
| 7 | 0.40 | 1.178 |
| 8 | 0.45 | 1.246 |

At the last gate voltage the drain current is read twice. With drain bias $+V_d$ its magnitude is $I_+=$ 5.753 µA. With the drain bias reversed to $-V_d$, at unchanged $V_g$, its magnitude is $I_-=$ 6.143 µA.

The stated standard uncertainties are:

- 0.1% for each current, independently;
- $\sigma_C=$ 0.002 µF/cm² for each $C_j$, independently;
- $\kappa=$ 1% for a scale factor common to all capacitances, $C_{ox}$ included.

### The current and the charge

Let $V$ be the fall of the hole quasi-Fermi potential from the source to a point in the channel. The gradual-channel approximation is used, with one mobility along the whole channel, no access resistance and no junction leakage. Then

$$I_d=\frac{W}{L}\,\mu\int_0^{V_d}Q(V_g,V)\,dV .$$

The split C–V estimate divides by the charge measured at zero drain bias, $Q_i=Q(V_g,0)$:

$$\mu_{\rm eff}=\frac{L\,I_d}{W\,V_d\,Q_i},\qquad 
\frac{\mu_{\rm eff}}{\mu}=\frac{1}{V_dQ_i}\int_0^{V_d}Q(V_g,V)\,dV .$$

To find how $Q$ changes with $V$, let $\psi$ be the band bending at the surface, positive when it attracts holes. The hole charge is taken to depend on $\psi-V$, the depletion charge to depend on $\psi$, and interface traps to be absent. With $C_i=dQ/d(\psi-V)$ and the depletion capacitance per area $C_d$, small changes obey

$$dQ=C_i(d\psi-dV),\qquad C_{ox}\,dV_g=(C_{ox}+C_d)\,d\psi+dQ .$$

Eliminating $d\psi$ gives

$$\frac{\partial Q}{\partial V_g}=\frac{C_iC_{ox}}{C_i+C_{ox}+C_d}=C_{gc},\qquad
\frac{\partial Q}{\partial V}=-\frac{C_i(C_{ox}+C_d)}{C_i+C_{ox}+C_d}=-n\,C_{gc},$$

with $n=1+C_d/C_{ox}$. A small rise of $V$ thus removes $n$ times the charge that an equal fall of $V_g$ removes.

Now take $n$ as constant over the small range of voltage concerned. Differentiating once more gives $\partial^2Q/\partial V^2=n^2C_{gc}'$, where the prime is a derivative with respect to $V_g$. Expanding $Q$ about $V=0$ and averaging over the drain bias yields

$$\frac{\mu_{\rm eff}}{\mu}=1-\frac{nV_d}{2}\frac{C_{gc}}{Q_i}+\frac{n^2V_d^2}{6}\frac{C_{gc}'}{Q_i}+O(V_d^3).$$

The relative error of the mobility is therefore $-(nV_d/2)\,C_{gc}/Q_i$ to first order.

### Inverting the two currents

Reversing the drain bias changes the sign of the first-order term and keeps that of the second. Define

$$\delta=\frac{I_--I_+}{I_-+I_+}.$$

Reversal of $V_d$ exchanges $I_+$ and $I_-$, so $\delta$ is odd in $V_d$ and

$$\delta=\frac{nV_d}{2}\frac{C_{gc}}{Q_i}+O(V_d^3).$$

Dropping the higher terms gives both parameters:

$$n=\frac{2Q_i\,\delta}{V_d\,C_{gc}},\qquad
\mu=\frac{L\,(I_++I_-)}{2W\,V_d\,Q_i}.$$

The charge follows from integrating the table. Between readings $C_{gc}$ is taken as linear in $V_g$. Below the first reading it is taken as exponential, with the rate set by the first two readings. For step $\Delta$ and $\ell=\ln(C_2/C_1)$, the exponential part contributes $C_1\Delta/\ell$, so that

$$Q_i=\frac{C_1\Delta}{\ell}+\Delta\left(\frac{C_1+C_8}{2}+\sum_{j=2}^{7}C_j\right).$$

The results are:

- $Q_i=$ 0.238 µC/cm²;
- $\delta=$ 0.0328;
- $n=$ 1.25;
- $\mu=$ 250 cm²/(V s).

The forward current alone would give $\mu_{\rm eff}=$ 242 cm²/(V s). Since $I_+=(1-\delta)(I_++I_-)/2$, this lies below the two-current value by the fraction $\delta$, or 3.3%.

The second-order term remains in $\mu$. With $C_{gc}'$ replaced by the last difference quotient of the table, its relative size is 0.015%.

The body factor also gives the depletion layer. In the depletion approximation $C_d=\varepsilon_r\varepsilon_0/w$, hence

$$w=\frac{\varepsilon_r\varepsilon_0}{(n-1)\,C_{ox}} .$$

With the compiled static dielectric constant of Ge, $\varepsilon_r=$ 16.2 at 300 K (Ioffe Institute), $w=$ 38 nm.

### Back-substitution

The inferred parameters can be tested without the expansion in $V_d$. Take Boltzmann statistics for the holes, $C_i=Q/\phi_t$ with $\phi_t=k_BT/q$, where $q$ is the elementary charge. At fixed $V_g$ the small-change relations then become

$$dV=-\left(\frac{1}{nC_{ox}}+\frac{\phi_t}{Q}\right)dQ .$$

Integration from the source to the drain end, where the charge is $Q_d$, gives

$$V_d=\frac{Q_i-Q_d}{nC_{ox}}+\phi_t\ln\frac{Q_i}{Q_d},\qquad
I_d=\frac{W\mu}{L}\left[\frac{Q_i^2-Q_d^2}{2nC_{ox}}+\phi_t(Q_i-Q_d)\right].$$

Solving the first equation for $Q_d$ at each sign of the drain bias and inserting it in the second returns current magnitudes of 5.754 µA and 6.144 µA. Each agrees with its reading within the stated current uncertainty.

### How errors carry through

**Currents.** Let $r$ be the relative uncertainty of each current. The derivatives of $\delta$ are $I_+\,\partial\delta/\partial I_+=-(1-\delta^2)/2$ and $I_-\,\partial\delta/\partial I_-=(1-\delta^2)/2$. Independent errors therefore give

$$\frac{\sigma_\delta}{\delta}=\frac{1-\delta^2}{\sqrt2\,\delta}\,r .$$

The factor in front of $r$ is 21.5, because $n$ rests on the difference of two nearly equal currents. The sum $I_++I_-$ has the relative variance $r^2(1+\delta^2)/2$.

**Capacitances.** The charge responds to each reading with weight $w_j=\partial Q_i/\partial C_j$:

$$w_1=\Delta\left(\frac12+\frac1\ell+\frac1{\ell^2}\right),\quad
w_2=\Delta\left(1-\frac{C_1}{C_2\ell^2}\right),\quad
w_3=\dots=w_7=\Delta,\quad w_8=\frac{\Delta}{2}.$$

With $S=\sum_jw_j^2$, the independent errors give $\sigma_Q=\sigma_C\sqrt S$. The reading $C_8$ enters $n$ twice, through $Q_i$ and through $C_{gc}$, which produces a cross term:

$$\left(\frac{\sigma_n}{n}\right)^2=\left(\frac{\sigma_\delta}{\delta}\right)^2+\sigma_C^2\left(\frac{S}{Q_i^2}-\frac{2w_8}{Q_iC_8}+\frac1{C_8^2}\right).$$

A common scale factor multiplies $Q_i$ and $C_{gc}$ alike and cancels in $n$. It does not cancel in $\mu$:

$$\left(\frac{\sigma_\mu}{\mu}\right)^2=\frac{1+\delta^2}{2}\,r^2+\frac{\sigma_Q^2}{Q_i^2}+\kappa^2 .$$

**Depletion width.** Since $w$ varies as $1/[(n-1)C_{ox}]$, and $C_{ox}$ carries the common scale error,

$$\left(\frac{\sigma_w}{w}\right)^2=\left(\frac{\sigma_n}{n-1}\right)^2+\kappa^2 .$$

Subtracting 1 multiplies the relative error of $n$ by $n/(n-1)=$ 5.0.

| Parameter | Value | Standard uncertainty |
|---|---|---|
| $\mu$ (cm²/(V s)) | 250 | 2.5 |
| $n$ | 1.25 | 0.027 |
| $w$ (nm) | 38 | 4.1 |

The current errors supply more than half of the variance of $n$. The capacitance scale supplies more than half of the variance of $\mu$. The second-order term left in $\mu$ is smaller than $\sigma_Q/Q_i$.

**Voltage offset.** Suppose the true drain biases are $V_d+v_0$ and $-V_d+v_0$. Write $a=nV_dC_{gc}/(2Q_i)$ and keep the current to first order in $a$, so that at drain bias $v$ it is proportional to $v(1-av/V_d)$. Inserting both biases and expanding in $v_0$ gives

$$\delta=a-(1-2a^2)\frac{v_0}{V_d}+O(v_0^2),\qquad
\frac{I_++I_-}{(I_++I_-)_{v_0=0}}=1-2a\,\frac{v_0}{V_d}.$$

The offset enters $\delta$ directly, but it enters the summed current with the factor $2a$. An offset shifts $n$ by one standard uncertainty when

$$|v_0|=\frac{\sigma_n\,C_{gc}V_d^2}{2Q_i(1-2a^2)} .$$

With $a$ set to the measured $\delta$, this is 7.1 µV.

### The same bias in weak inversion

In weak inversion $C_i=Q/\phi_t$ is small compared with $C_{ox}+C_d$. In this limit $C_{gc}=Q_i/(n\phi_t)$, and $\psi$ does not follow $V$, so $Q=Q_i\,e^{-V/\phi_t}$. The average over the drain bias is then

$$\frac{\mu_{\rm eff}}{\mu}=\frac{1-e^{-u}}{u},\qquad u=\frac{V_d}{\phi_t}.$$

Its expansion begins $1-u/2$, which is the first-order result with $nC_{gc}/Q_i=1/\phi_t$. The body factor has dropped out.

For the drain bias and temperature of the data, $u=$ 0.387 and the factor is 0.829. A forward-current mobility in this limit is too low by 17.1%, a larger error than the 3.3% found at the last gate voltage of the table. Dividing $\mu_{\rm eff}$ by the factor restores $\mu$ under the stated premises.